\section*{Threshold water-vapour pressure for the hydration of lanthanum oxide}

\section{Problem}

Lanthanum sesquioxide, a candidate high-permittivity gate oxide, can take up water and turn into lanthanum hydroxide:
\begin{equation}
\mathrm{La_2O_3(s)+3\,H_2O(g)\longrightarrow 2\,La(OH)_3(s)} .
\label{reaction}
\end{equation}
The coefficients follow from the element balance. One oxide unit has two La atoms, so it makes two hydroxide units. These hold six H atoms, which need three water molecules. Oxygen then balances as $3+3=6$.

Take rough values for the standard reaction enthalpy and entropy, per La$_2$O$_3$ formula unit:
\begin{equation}
\Delta H^\circ=-3.1\ \mathrm{eV},\qquad
\Delta S^\circ=-4.7\ \mathrm{meV/K}.
\end{equation}
The standard pressure is $p_0=1$ bar $=750$ Torr. The equilibrium constant of reaction (\ref{reaction}), as written, is
\begin{equation}
K=e^{-\Delta G^\circ/kT},\qquad \Delta G^\circ=\Delta H^\circ-T\Delta S^\circ .
\label{K}
\end{equation}
The solids are pure, separate and bulk-like, and the vapour is an ideal gas.

(a) How does the threshold pressure $p_{\rm th}$, above which the hydroxide is favoured over the oxide, depend on $K$? What is it at $T=298.15$ K?

(b) Is the oxide stable in humid room air, with about 12 Torr of water? If not, at what temperature does it become so?

(c) How far do confinement, surface energy and a possible intermediate phase move the threshold of a 3 nm film?

\section{A tempting but wrong solution}

At 298.15 K,
\begin{equation}
\Delta G^\circ=-3.1+1.4013=-1.6987\ \mathrm{eV},\qquad
kT=0.025693\ \mathrm{eV},
\label{dg}
\end{equation}
so $\ln K=66.116$ and $K=5.175\times10^{28}$.

Hydration releases the free energy $-\Delta G^\circ$ when the vapour is at $p_0$. Vapour at a lower pressure $p$ has a chemical potential lower by $kT\ln(p_0/p)$. Hydration should therefore stop being favourable when this loss uses up the whole release:
\begin{equation}
kT\ln\frac{p_0}{p}=-\Delta G^\circ
\quad\Longrightarrow\quad
p=\frac{p_0}{K}=\frac{750\ \mathrm{Torr}}{5.175\times10^{28}}
\approx1.4\times10^{-26}\ \mathrm{Torr}.
\label{wrong}
\end{equation}

\section{Where the fault lies}

The recipe $p=p_0/K$ can be tried on the same reaction written for one hydroxide unit,
\begin{equation}
\tfrac12\,\mathrm{La_2O_3}+\tfrac32\,\mathrm{H_2O}\longrightarrow\mathrm{La(OH)_3}.
\end{equation}
Its free energy is $\Delta G^\circ/2$, so its equilibrium constant is $K^{1/2}=2.275\times10^{14}$. The recipe now gives $750/(2.275\times10^{14})\approx3.3\times10^{-12}$ Torr. The solids and the vapour are the same, yet the pressure has changed by fourteen orders of magnitude. A physical threshold cannot depend on how many formula units we choose to write down.

The fault is in the first equality of (\ref{wrong}). Its right side is the free energy released by converting a whole oxide unit, which consumes three water molecules. Its left side is the loss for one molecule. The two sides refer to different amounts of water.

\section{Right solution}

\subsection{Chemical potential of the vapour}

For $N$ molecules in volume $V$ the free energy is $F=-kT\ln(q^N/N!)$, where $q=Vz/\lambda^3$. Here $\lambda$ is the thermal wavelength and $z$ is the partition function of the internal motion. Stirling's approximation, $\ln N!\approx N\ln N-N$, gives
\begin{equation}
F=-kT\,(N\ln q-N\ln N+N).
\end{equation}
Differentiating at fixed $V$ and $T$,
\begin{equation}
\mu=\frac{\partial F}{\partial N}=-kT(\ln q-\ln N-1+1)=-kT\ln\frac{q}{N}.
\end{equation}
The ideal-gas law gives $V/N=kT/p$, hence
\begin{align}
\mu&=-kT\ln\frac{kTz}{p\lambda^3}
=-kT\ln\left(\frac{kTz}{p_0\lambda^3}\,\frac{p_0}{p}\right)\nonumber\\
&=\mu^\circ+kT\ln\frac{p}{p_0},\qquad
\mu^\circ=-kT\ln\frac{kTz}{p_0\lambda^3}.
\label{mu}
\end{align}

\subsection{Balance for one oxide unit}

A pure bulk solid has a free energy proportional to its amount. Let $g_{\rm o}$ be the value per La$_2$O$_3$ and $g_{\rm h}$ the value per La(OH)$_3$. Neither depends on how much of the other solid is present, so neither solid brings in a logarithm. Converting one oxide unit changes the free energy by
\begin{align}
\Delta G(p)&=2g_{\rm h}-g_{\rm o}-3\mu\nonumber\\
&=(2g_{\rm h}-g_{\rm o}-3\mu^\circ)-3kT\ln\frac{p}{p_0}\nonumber\\
&=\Delta G^\circ-3kT\ln\frac{p}{p_0}.
\label{balance}
\end{align}
The bracket is $\Delta G^\circ$ by definition, since it is the change at $p=p_0$. The factor 3 counts the molecules taken from the vapour, and the minus sign arises because they leave it.

At the threshold $\Delta G(p_{\rm th})=0$. Division by $3kT$ and the definition of $K$ give
\begin{equation}
\ln\frac{p_{\rm th}}{p_0}=\frac{\Delta G^\circ}{3kT}=-\frac13\ln K
\quad\Longrightarrow\quad
\boxed{p_{\rm th}=p_0K^{-1/3}} .
\label{result}
\end{equation}
Because $\Delta G(p)$ falls as $p$ rises, it is negative above $p_{\rm th}$, where hydration is favoured, and positive below, where the hydroxide tends to lose its water.

The result passes the test that the wrong recipe failed. For the reaction per hydroxide unit the water coefficient is $3/2$ and the constant is $K^{1/2}$, so the pressure is $p_0(K^{1/2})^{-2/3}=p_0K^{-1/3}$, as before. The exponent $-1/3$ thus belongs to the constant of the reaction with three waters.

\subsection{The number at room temperature}

With (\ref{dg}),
\begin{equation}
\ln\frac{p_{\rm th}}{p_0}=-\frac{66.116}{3}=-22.04,\qquad
K^{-1/3}=2.684\times10^{-10},
\end{equation}
\begin{equation}
p_{\rm th}=750\ \mathrm{Torr}\times2.684\times10^{-10}
\approx2.0\times10^{-7}\ \mathrm{Torr}\quad(2.7\times10^{-5}\ \mathrm{Pa}).
\end{equation}
The wrong answer was too small by some nineteen orders of magnitude. The rough inputs fix $p_{\rm th}$ only to within about an order of magnitude: an error of 0.1 eV in $\Delta G^\circ$ changes it by a factor $e^{0.1/(3kT)}=3.7$.

\section{Counting molecules in a closed vessel}

The cube root can also be checked by weighing the states of a finite vessel, with $N!$ kept exact. Only the standard value $\mu^\circ$ is taken over from (\ref{mu}), to express the free energies of the solids through $\Delta G^\circ$. Let a closed vessel hold both solids and water vapour, and neglect the volume of the solids. If $N_0$ molecules were present as vapour at first and $\xi$ oxide units have been converted, $N=N_0-3\xi$ molecules remain. The statistical weight of this state is
\begin{equation}
W(\xi)\propto e^{-\xi(2g_{\rm h}-g_{\rm o})/kT}\,\frac{q^{N}}{N!}.
\end{equation}
One more conversion takes $N$ to $N-3$, and $N!/(N-3)!=N(N-1)(N-2)$, so
\begin{equation}
\frac{W(\xi+1)}{W(\xi)}=e^{-(2g_{\rm h}-g_{\rm o})/kT}\,\frac{N(N-1)(N-2)}{q^3}.
\end{equation}
Now $2g_{\rm h}-g_{\rm o}=\Delta G^\circ+3\mu^\circ$, and (\ref{mu}) gives $e^{-\mu^\circ/kT}=kTz/(p_0\lambda^3)=q\,kT/(p_0V)$. The exponential therefore equals $K\,[q\,kT/(p_0V)]^3$. The factors $q^3$ cancel, and with them the internal motion of the molecule:
\begin{equation}
\frac{W(\xi+1)}{W(\xi)}=\frac{N(N-1)(N-2)}{N_*^3},\qquad
N_*=\frac{p_0V}{kT}K^{-1/3}.
\label{ratio}
\end{equation}
Conversion is more probable than not when $N$ exceeds about $N_*$, and $N_*$ molecules in $V$ exert the pressure $p_{\rm th}$.

For $V=10^{-12}\ \mathrm{m^3}$, a cube of side 0.1 mm, the weights were summed numerically over all whole $\xi$, with $N_0=300\,000$ and 120\,000 oxide units. The mean number of molecules left is 6519.1, and their pressure agrees with (\ref{result}) to a relative difference of $6\times10^{-13}$. Repeating the sum for five values of $\Delta G^\circ$ within $\pm0.2$ eV, at fixed temperature and volume, gives a fitted exponent of $K$ equal to $-0.333333$.

The same vessel shows the threshold. With half the coexistence amount of water, the ratio (\ref{ratio}) starts slightly below $(1/2)^3=1/8$. A geometric series with ratio $1/8$ has mean $(1/8)/(1-1/8)=1/7\approx0.143$, and the full sum gives 0.142 converted units: practically no hydroxide. With twice the coexistence amount, 2173 units convert on average and 6519.1 molecules are left. The surplus has gone into the solid, three molecules per unit, and the pressure has returned to $p_{\rm th}$.

\section{Humid air and temperature}

At 12 Torr and 298.15 K, equation (\ref{balance}) gives
\begin{equation}
\Delta G=-1.6987-3(0.025693)\ln\frac{12}{750}=-1.6987+0.319=-1.380\ \mathrm{eV}.
\end{equation}
The oxide is not stable against hydration: the water pressure is $6\times10^7$ times the threshold.

To find the temperature at which the threshold equals a given pressure $p$, set $\Delta G(p)=0$ with $\Delta G^\circ=\Delta H^\circ-T\Delta S^\circ$ and collect the terms in $T$:
\begin{equation}
\Delta H^\circ=T\left(\Delta S^\circ+3k\ln\frac{p}{p_0}\right)
\quad\Longrightarrow\quad
T=\frac{\Delta H^\circ}{\Delta S^\circ+3k\ln(p/p_0)} .
\label{Tdry}
\end{equation}
For 12 Torr, $3k\ln(p/p_0)=-1.07$ meV/K, so
\begin{equation}
T=\frac{-3.1\ \mathrm{eV}}{-(4.70+1.07)\times10^{-3}\ \mathrm{eV/K}}\approx537\ \mathrm{K}.
\end{equation}
Above this temperature the oxide is favoured over the hydroxide in such air. If an intermediate phase is stable between them, the oxide becomes the most stable solid only at a higher temperature, as estimated below for LaOOH. An error of 0.1 eV in $\Delta G^\circ$ moves it by $0.1/(5.77\times10^{-3})\approx17$ K, so 537 K is only a rough estimate. In the limit $p=p_0$ the logarithm vanishes and $T=\Delta H^\circ/\Delta S^\circ\approx660$ K, where $K=1$.

The threshold rises steeply with temperature because hydration releases heat. At 358.15 K ($85\,^\circ$C), a plausible temperature of use, it is $1.7\times10^{-4}$ Torr, about 840 times the room-temperature value but still far below 12 Torr.

These estimates hold $\Delta H^\circ$ and $\Delta S^\circ$ constant. A constant reaction heat capacity $\Delta C_p$ adds $\Delta C_p(T-T_0)$ to the enthalpy and $\Delta C_p\ln(T/T_0)$ to the entropy, with $T_0=298.15$ K. The free energy then shifts by
\begin{equation}
\delta G=\Delta C_p\left[T-T_0-T\ln\frac{T}{T_0}\right].
\end{equation}
For an assumed magnitude of 0.5 meV/K, a positive $\Delta C_p$ lowers $p_{\rm th}$ and a negative one raises it, by a factor 1.03 at 358.15 K and 1.32 at 537 K. Since $d\ln p_{\rm th}/dT=-\Delta H^\circ/(3kT^2)\approx0.042\ \mathrm{K^{-1}}$ at 537 K, the latter moves the stability temperature by $\ln(1.32)/0.042\approx7$ K.

\section{A 3 nm film}

\subsection{Confinement and surface energy}

Suppose that conversion costs an extra free energy $s$ per oxide unit. Then $\Delta G^\circ$ is replaced by $\Delta G^\circ+s$, and (\ref{result}) becomes
\begin{equation}
p_{\rm th}(s)=p_0e^{(\Delta G^\circ+s)/3kT}=p_{\rm th}\,e^{s/3kT}.
\label{shift}
\end{equation}
At room temperature $3kT=0.0771$ eV.

Hydration swells the solid. Rough volumes are $0.08\ \mathrm{nm^3}$ for one La$_2$O$_3$ and $0.14\ \mathrm{nm^3}$ for two La(OH)$_3$. If a stiff cap keeps the solids under a pressure $P$, the swelling does work $s=P\Delta V$. For an assumed $P=1$ GPa, and with the compression of the solids neglected,
\begin{equation}
s=10^9\ \mathrm{Pa}\times0.06\times10^{-27}\ \mathrm{m^3}
=6\times10^{-20}\ \mathrm{J}=0.374\ \mathrm{eV},
\end{equation}
and the threshold rises by a factor 129, to $2.6\times10^{-5}$ Torr.

A film of thickness $t$ contains $t/\Omega$ oxide units per unit area, where $\Omega=0.08\ \mathrm{nm^3}$. If full conversion raises the total energy of its surfaces by $\Delta\gamma$ per area, each unit bears $s=\Delta\gamma\,\Omega/t$. For $t=3$ nm and an assumed $\Delta\gamma=0.5\ \mathrm{J/m^2}$, $s=0.083$ eV and the factor is 2.9. A decrease in surface energy of the same size would lower the threshold by that factor. The effect on $\ln p_{\rm th}$ falls as $1/t$ and vanishes for a thick film.

\subsection{An intermediate oxyhydroxide}

Equation (\ref{result}) compares two solids. A third, LaOOH, may come between them:
\begin{align}
\mathrm{La_2O_3+H_2O}&\longrightarrow\mathrm{2\,LaOOH}, &\Delta G^\circ_1&=g_1,\\
\mathrm{2\,LaOOH+2\,H_2O}&\longrightarrow\mathrm{2\,La(OH)_3}, &\Delta G^\circ_2&=2g_2.
\end{align}
The steps add up to (\ref{reaction}), so $g_1+2g_2=\Delta G^\circ$. With $\delta=g_2-g_1$, this becomes $3g_1+2\delta=\Delta G^\circ$, and
\begin{equation}
g_1=\frac{\Delta G^\circ-2\delta}{3},\qquad g_2=g_1+\delta=\frac{\Delta G^\circ+\delta}{3}.
\end{equation}
The steps balance at $g_1=kT\ln(p_1/p_0)$ and $2g_2=2kT\ln(p_2/p_0)$, so
\begin{equation}
p_1=p_{\rm th}\,e^{-2\delta/3kT},\qquad
p_2=p_{\rm th}\,e^{\delta/3kT},\qquad p_1p_2^2=p_{\rm th}^3 .
\end{equation}

If $\delta>0$, then $p_1<p_{\rm th}<p_2$. LaOOH is the stable phase between $p_1$ and $p_2$, and the hydroxide is the most stable solid above $p_2$. For an assumed $\delta=0.3$ eV, $p_1=8\times10^{-11}$ Torr and $p_2=1\times10^{-5}$ Torr, which is 49 times $p_{\rm th}$. If LaOOH is slow to form, $p_{\rm th}$ still marks the balance between the other two solids.

The intermediate phase also changes the answer for heated humid air. Setting $p_1$ and $p_2$ equal to 12 Torr, with $\delta=0.3$ eV taken as independent of temperature, replaces $\Delta H^\circ$ in the numerator of (\ref{Tdry}) by $\Delta H^\circ-2\delta$ and $\Delta H^\circ+\delta$. The hydroxide then gives way to LaOOH at about 485 K, and LaOOH to the oxide only at about 641 K, instead of a single change at 537 K.

If $\delta<0$, the order is $p_2<p_{\rm th}<p_1$. Below $p_{\rm th}$ the pressure is also below $p_1$, so the oxide beats LaOOH. Above $p_{\rm th}$ it is also above $p_2$, so the hydroxide does. LaOOH then has no range of stability, and the single threshold stands.

\subsection{Reading the corrections together}

Let the 0.1 eV error, the cap, the surface term and the intermediate phase all act to raise the pressure needed for full hydroxide, with $\delta$ held at 0.3 eV. Their factors multiply to $3.7\times129\times2.9\times49\approx7\times10^4$, which gives about $10^{-2}$ Torr. Humid air still exceeds this by roughly a thousand. For confinement alone to make the oxide more stable than the hydroxide at 12 Torr, $s$ would have to reach 1.38 eV. With the volumes held constant, that takes $1.38/0.374\approx3.7$ GPa. This compares only those two solids; LaOOH could still form at that pressure.

Non-ideality of the vapour is negligible. Its leading correction to $\ln p$ in (\ref{mu}) is $Bp/kT$, where $B$ is the second virial coefficient. With $|B|$ roughly $2\ \mathrm{nm^3}$ per molecule, this is $10^{-11}$ at the threshold and $8\times10^{-4}$ in humid air.

\section{The real gate oxide}

Lanthanum oxide is known to be hygroscopic, and a thickness of a few nanometres is typical of gate films. The calculated threshold lies in the range of high vacuum. Even a gas at 1 bar with one part per million of water holds $7.5\times10^{-4}$ Torr, some 3700 times $p_{\rm th}$. Under the assumptions of (\ref{result}), such a dry atmosphere does not make the oxide stable at room temperature. It can still slow the hydration, as can a cap that keeps water out, but a thermodynamic threshold gives no rate.

The assumption most plainly broken in a device is that of a pure, bulk-like oxide. A disordered film has a higher free energy than the crystal. If the hydroxide formed from it is crystalline, this makes $s$ negative and lowers the threshold; disorder in the hydroxide acts the other way. Reaction with silica to form a stable silicate lowers the free energy of the lanthanum and raises the water pressure needed to form the hydroxide. By (\ref{shift}), each 0.1 eV per oxide unit moves the room-temperature threshold by a factor 3.7. Carbon dioxide in air can also form carbonates, which this balance does not contain. The numerical output lists the main values used here; the others follow from them by simple arithmetic.

\section*{Computed results}
\begin{verbatim}
stoichiometry La2O3 : H2O : La(OH)3 = [1, 3, 2]
temperature = 298.15 K
kT = 0.025693 eV
standard pressure = 750.06 Torr
input dH (rough) = -3.1 eV per La2O3
input dS (rough) = -4.7 meV/K per La2O3
-T dS = 1.4013 eV
dG = -1.6987 eV per La2O3
-dG/kT = ln K = 66.116
K (three waters) = 5.175e+28
K (per La(OH)3) = 2.275e+14
K^(-1/3) = 2.684e-10
threshold, formula = 2.013e-07 Torr
threshold, formula = 2.684e-05 Pa
threshold, canonical sum = 2.013e-07 Torr
relative difference = 6.4e-13
fitted exponent of K = -0.333333
vessel: vapour molecules at coexistence = 6519.1
half that water: mean units converted = 0.142
twice that water: mean units converted = 2173.0
twice that water: vapour molecules left = 6519.1
water in humid air (rough) = 12 Torr
humid air / threshold = 5.96e+07
reaction free energy in humid air = -1.380 eV
threshold at 358.15 K = 1.70e-04 Torr
oxide stable in humid air above = 537 K
assumed dG error = 0.1 eV
  factor on threshold = 3.66
volumes (rough) = 0.08, 0.14 nm^3
assumed cap pressure = 1.0 GPa
  cost = 0.374 eV, factor = 129
film = 3 nm, assumed surface term = 0.5 J/m^2
  cost = 0.083 eV, factor = 2.94
assumed LaOOH step difference = 0.3 eV
  La2O3 to LaOOH at 8.38e-11 Torr
  LaOOH to La(OH)3 at 9.87e-06 Torr
  second border / threshold = 49.0
assumed heat capacity change = 0.5 meV/K
  factor at 358.15 K = 1.031
  factor at 537 K = 1.321
virial magnitude (rough) = 2 nm^3
  non-ideality at threshold = 1.3e-11
  non-ideality in humid air = 7.8e-04
\end{verbatim}
